# Why does a spin-2 iron adatom show three tunnelling thresholds, not four?: a program that tests the result

```python
"""Spin-2 adatom seen by inelastic tunnelling.
Result under test: H = D Sz^2 + E (Sx^2 - Sy^2), D < 0 < E <= |D|/3, has gaps
  2R-2|D|, 2R+|D|-3E, 2R+|D|+3E, 4R   with R = sqrt(D^2 + 3 E^2),
and one exchange event S.s from the ground state reaches the first three
excited states but never the fourth.
D, E: axial and transverse anisotropy (meV); S: adatom spin (dimensionless);
s: electron spin; weight w = sum over a=x,y,z of |<final|S_a|initial>|^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expit

meV = 1e-3 * const.e
k_B = const.k / meV                                   # meV/K
mu_B = const.physical_constants["Bohr magneton"][0] / meV   # meV/T
hbar = const.hbar / meV                               # meV s


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2 + 0j,
            (raising - lowering) / 2j, np.diag(m) + 0j]


S = spin_matrices(2.0)
s_el = spin_matrices(0.5)
Sx, Sy, Sz = S
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j * Sz)
assert np.allclose(Sx @ Sx + Sy @ Sy + Sz @ Sz, 6 * np.eye(5))


def hamiltonian(D, E):
    return D * Sz @ Sz + E * (Sx @ Sx - Sy @ Sy)


def weights(vec):
    """Matrix of weights, index [final, initial]."""
    return sum(abs(vec.conj().T @ A @ vec) ** 2 for A in S)


def gap_formula(D, E):
    R = np.sqrt(D**2 + 3 * E**2)
    return np.array([2*R - 2*abs(D), 2*R + abs(D) - 3*E,
                     2*R + abs(D) + 3*E, 4*R])


def weight_formula(D, E):
    R = np.sqrt(D**2 + 3 * E**2)
    return np.array([2 + 2*abs(D)/R, 2 - abs(D)/R + 3*E/R,
                     2 - abs(D)/R - 3*E/R, 0.0])


# Closed forms against diagonalization for several anisotropies
for D_try, E_try in [(-1.55, 0.31), (-1.0, 0.05), (-2.3, 0.6), (-0.9, 0.28)]:
    e_try, v_try = np.linalg.eigh(hamiltonian(D_try, E_try))
    assert np.allclose(e_try[1:] - e_try[0], gap_formula(D_try, E_try))
    assert np.allclose(weights(v_try)[1:, 0], weight_formula(D_try, E_try),
                       atol=1e-10)

D, E = -1.55, 0.31
H = hamiltonian(D, E)
levels, vec = np.linalg.eigh(H)
gaps = levels[1:] - levels[0]
W = weights(vec)
assert np.allclose(np.round(gaps[:3], 2), [0.18, 3.90, 5.76])
assert abs(W[1:, 0].sum() - 6) < 1e-10 and W[4, 0] < 1e-20

# Electron spin kept explicitly: strength of S.s is half the weight
exchange = sum(np.kron(A, a) for A, a in zip(S, s_el))
for i in range(5):
    for f in range(5):
        initial = np.kron(vec[:, [i]], np.eye(2))
        final = np.kron(vec[:, [f]], np.eye(2))
        strength = np.sum(abs(final.conj().T @ exchange @ initial) ** 2)
        assert abs(strength - W[f, i] / 2) < 1e-10

# Behaviour under half turns about x, y, z
half_turns = [expm(-1j * np.pi * A) for A in S]
parity = np.array([[np.vdot(vec[:, n], U @ vec[:, n]).real
                    for U in half_turns] for n in range(5)])
assert np.allclose(parity, [[1, 1, 1], [-1, -1, 1], [-1, 1, -1],
                            [1, -1, -1], [1, 1, 1]], atol=1e-9)

# Real, phase-fixed ground and top states; the two parts of <top|Sz|ground>
ground = (vec[:, 0] * np.exp(-1j * np.angle(vec[0, 0]))).real
top = (vec[:, 4] * np.exp(-1j * np.angle(vec[2, 4]))).real
part_plus = 2 * top[0] * ground[0]
part_minus = -2 * top[4] * ground[4]
assert abs(part_plus) > 0.1 and abs(part_plus + part_minus) < 1e-10

# Quartic anisotropy of the same symmetry keeps the zero
b4 = 0.01
S_plus = Sx + 1j * Sy
S_minus = S_plus.conj().T
power4 = np.linalg.matrix_power
e_q, v_q = np.linalg.eigh(H + b4 * power4(Sz, 4))
e_r, v_r = np.linalg.eigh(H + b4 * power4(Sz, 4)
                         + 0.002 * (power4(S_plus, 4) + power4(S_minus, 4)))
assert weights(v_q)[4, 0] < 1e-20 and weights(v_r)[4, 0] < 1e-20

# A magnetic field lifts the zero; compare with the small-field amplitude
g_factor = 2.0
R = np.sqrt(D**2 + 3 * E**2)
cos2, sin2 = abs(D) / R, -np.sqrt(3) * E / R
products = [np.sqrt(3)*cos2 + sin2, sin2 - np.sqrt(3)*cos2, -2*sin2]
middle = [3, 2, 1]          # excited state reached by Sx, Sy, Sz
field_results = []
for axis in range(3):
    h_small = g_factor * mu_B * 0.01
    v_small = np.linalg.eigh(H + h_small * S[axis])[1]
    e_mid = levels[middle[axis]]
    amplitude = h_small * products[axis] * (
        1 / (levels[0] - e_mid) + 1 / (levels[4] - e_mid))
    assert abs(weights(v_small)[4, 0] / amplitude**2 - 1) < 0.01
    e_b, v_b = np.linalg.eigh(H + g_factor * mu_B * 1.0 * S[axis])
    field_results.append((e_b[4] - e_b[0], weights(v_b)[4, 0]))
assert min(r[1] for r in field_results) > 1e-4


# Thermal form of one inelastic channel, energies in units of kT
def channel(x):
    return x / (1 - mp.exp(-x))


for x in (-3.0, 0.7, 4.0, 20.0):
    direct = quad(lambda e: expit(-e) * expit(e + x), -80, 80,
                  points=[-x, 0.0], limit=200)[0]
    assert abs(direct - float(channel(x))) < 1e-7
peak = mp.diff(channel, mp.mpf("0.001"), 2)
half = mp.findroot(lambda x: mp.diff(channel, x, 2) - peak / 2, (2.5, 3.0))
width_kT = 2 * float(half)
assert abs(float(peak) - 1 / 6) < 1e-5

T = 0.5
kT = k_B * T
boltzmann = np.exp(-(levels - levels[0]) / kT)
population = boltzmann / boltzmann.sum()
thermal_width = width_kT * kT

# Decay into substrate electron-hole pairs, golden rule at zero temperature
J_rho = 0.05
decay_width = np.array([2 * np.pi * J_rho**2 * sum(
    W[f, i] / 2 * (levels[i] - levels[f]) for f in range(i))
    for i in range(1, 5)])
lifetime = hbar / decay_width
current = 0.1e-9
pump_bound = current / const.e * lifetime

print(f"D = {D:.2f} meV, E = {E:.2f} meV, R = {R:.5f} meV")
for n in range(5):
    print(f"level {n}: energy {levels[n]:.5f} meV")
for n in range(4):
    print(f"excited state {n+1}: gap {gaps[n]:.5f} meV, "
          f"weight {abs(W[n+1, 0]):.4f}, share {abs(W[n+1, 0])/6:.4f}")
print(f"sum of inelastic weights = {W[1:, 0].sum():.4f}")
print(f"cos(2 theta) = {cos2:.4f}, sin(2 theta) = {sin2:.4f}")
print(f"ground: c = {ground[0]*np.sqrt(2):.4f}, s = {ground[2]:.4f}")
print("ground amplitudes m=2..-2:", " ".join(f"{a:.4f}" for a in ground + 0.0))
print("top amplitudes m=2..-2:", " ".join(f"{a:.4f}" for a in top + 0.0))
print(f"<top|Sz|ground>: m=+2 part {part_plus:.4f}, "
      f"m=-2 part {part_minus:.4f}")
for n in range(5):
    print(f"half-turn signs x,y,z of level {n}:",
          " ".join(f"{round(p):+d}" for p in parity[n]))
print("field products Px, Py, Pz:", " ".join(f"{p:.4f}" for p in products))
for name, (gap_b, w_b) in zip("xyz", field_results):
    print(f"1 T along {name}, g = {g_factor:.1f}: fourth gap "
          f"{gap_b:.4f} meV, weight {w_b:.5f}")
print(f"quartic term {b4:.2f} meV * Sz^4: gaps",
      " ".join(f"{x:.3f}" for x in e_q[1:] - e_q[0]), "meV")
print(f"T = {T:.1f} K: kT = {kT:.4f} meV")
print(f"thermal line width = {width_kT:.3f} kT = {thermal_width:.3f} meV")
print(f"distance from third to fourth gap = {gaps[3]-gaps[2]:.3f} meV")
print(f"temperature where width equals that distance = "
      f"{(gaps[3]-gaps[2])/(width_kT*k_B):.2f} K")
print(f"thermal population of level 1 = {population[1]:.4f}")
print(f"hot line 1 -> 4: gap {levels[4]-levels[1]:.4f} meV, "
      f"weight {W[4, 1]:.4f}")
print(f"hot line weight times population = {W[4, 1]*population[1]:.5f}")
print(f"line 2 -> 4: gap {levels[4]-levels[2]:.4f} meV, "
      f"weight {W[4, 2]:.4f}")
print(f"assumed J*rho = {J_rho:.2f}, (J*rho)^2 = {J_rho**2:.4f}")
for n in range(4):
    print(f"level {n+1}: decay width {decay_width[n]:.4f} meV, "
          f"lifetime {lifetime[n]*1e12:.2f} ps")
print(f"current {current*1e9:.1f} nA: pumped population of level 1 "
      f"< {pump_bound[0]:.4f}")
print(f"same current: pumped population of level 2 < {pump_bound[1]:.5f}")
print("all tests passed")
```

It prints:

```
D = -1.55 meV, E = 0.31 meV, R = 1.64037 meV
level 0: energy -6.38073 meV
level 1: energy -6.20000 meV
level 2: energy -2.48000 meV
level 3: energy -0.62000 meV
level 4: energy 0.18073 meV
excited state 1: gap 0.18073 meV, weight 3.8898, share 0.6483
excited state 2: gap 3.90073 meV, weight 1.6220, share 0.2703
excited state 3: gap 5.76073 meV, weight 0.4881, share 0.0814
excited state 4: gap 6.56146 meV, weight 0.0000, share 0.0000
sum of inelastic weights = 6.0000
cos(2 theta) = 0.9449, sin(2 theta) = -0.3273
ground: c = 0.9861, s = -0.1660
ground amplitudes m=2..-2: 0.6973 0.0000 -0.1660 0.0000 0.6973
top amplitudes m=2..-2: 0.1174 0.0000 0.9861 0.0000 0.1174
<top|Sz|ground>: m=+2 part 0.1637, m=-2 part -0.1637
half-turn signs x,y,z of level 0: +1 +1 +1
half-turn signs x,y,z of level 1: -1 -1 +1
half-turn signs x,y,z of level 2: -1 +1 -1
half-turn signs x,y,z of level 3: +1 -1 -1
half-turn signs x,y,z of level 4: +1 +1 +1
field products Px, Py, Pz: 1.3093 -1.9640 0.6547
1 T along x, g = 2.0: fourth gap 6.6177 meV, weight 0.02147
1 T along y, g = 2.0: fourth gap 6.5790 meV, weight 0.00072
1 T along z, g = 2.0: fourth gap 6.7170 meV, weight 0.03134
quartic term 0.01 meV * Sz^4: gaps 0.185 3.755 5.615 6.410 meV
T = 0.5 K: kT = 0.0431 meV
thermal line width = 5.439 kT = 0.234 meV
distance from third to fourth gap = 0.801 meV
temperature where width equals that distance = 1.71 K
thermal population of level 1 = 0.0149
hot line 1 -> 4: gap 6.3807 meV, weight 0.1102
hot line weight times population = 0.00164
line 2 -> 4: gap 2.6607 meV, weight 2.3780
assumed J*rho = 0.05, (J*rho)^2 = 0.0025
level 1: decay width 0.0055 meV, lifetime 119.21 ps
level 2: decay width 0.0789 meV, lifetime 8.34 ps
level 3: decay width 0.0805 meV, lifetime 8.17 ps
level 4: decay width 0.0773 meV, lifetime 8.51 ps
current 0.1 nA: pumped population of level 1 < 0.0744
same current: pumped population of level 2 < 0.00521
all tests passed
```
